# Aluminium's 111 and 200 form factors from an empty-core potential

## Problem

Aluminium is face-centred cubic, with one ion of charge \(Z=3\) per primitive cell. Represent the attraction of one ion for a conduction electron by the Ashcroft empty-core potential with core radius \(R_c=1.12\) bohr \(=0.05927\) nm:

\[
v(r)=\begin{cases}0,& r<R_c,\\[2pt] -Z/r,& r>R_c.\end{cases}
\]

Formulas are in atomic units (\(\hbar=m=e^2/4\pi\varepsilon_0=1\)); results are in nm and eV. Take the rough room-temperature lattice constant \(a=0.405\) nm. The form factor at a reciprocal lattice vector \(\mathbf G\) is

\[
V(\mathbf G)=\frac{1}{\Omega}\int v(r)\,e^{-i\mathbf G\cdot\mathbf r}\,d^3r ,\qquad \Omega=\frac{a^3}{4},
\]

reduced by the screening of the conduction electrons.

(a) Estimate by scaling where the form factor changes sign.

(b) Calculate it, and show that the 111 value lies near a zero and is much smaller than the 200 value.

(c) Compare the two answers, and determine how far the result can be trusted and what it implies for the band gaps.

## First estimate by scaling

The two shortest reciprocal lengths of the fcc lattice are

\[
G_{111}=\frac{2\pi\sqrt3}{a}=26.871\ \text{nm}^{-1},\qquad
G_{200}=\frac{4\pi}{a}=31.028\ \text{nm}^{-1}.
\]

A point ion has the Fourier transform \(-4\pi Z/q^2\). With no core, the 111 form factor would therefore be larger in magnitude than the 200 one, by \(G_{200}^2/G_{111}^2=4/3\).

Emptying the core removes attraction, which amounts to adding a repulsion \(+Z/r\) inside \(R_c\). If the wave varies little across the core, the phase factor there can be replaced by 1, and the added repulsion integrates to

\[
4\pi\int_0^{R_c}\frac{Z}{r}\,r^2dr=2\pi ZR_c^2 .
\]

The sum of the two parts is

\[
V_{\rm est}(q)=-\frac{4\pi Z}{\Omega q^2}\left(1-\frac{q^2R_c^2}{2}\right).
\]

Attraction and repulsion balance at \(qR_c=\sqrt2\), or \(q\approx1.414/0.05927=23.9\) nm\(^{-1}\). Both reciprocal lengths lie above this, with 111 the closer. The estimate thus places the sign change in the right region, but it assumed \(qR_c\ll1\) and then used \(qR_c\approx1.4\). The size of a small remainder cannot be trusted at this level.

## Exact solution for the model

### The bare form factor

Take the polar axis along \(\mathbf G\), with \(q=|\mathbf G|\) and \(u=\cos\theta\). The angular integral is

\[
2\pi\int_{-1}^{1}e^{-iqru}\,du=4\pi\,\frac{\sin qr}{qr}.
\]

Multiplying by \(r^2v(r)=-Zr\) outside the core gives

\[
V_b(q)=-\frac{4\pi Z}{\Omega q}\int_{R_c}^{\infty}\sin(qr)\,dr .
\]

The integrand does not decay, because a lone ion has an unlimited Coulomb range. Give it a damping factor \(e^{-\mu r}\) and let \(\mu\to0\) at fixed \(q\neq0\):

\[
\int_{R_c}^{\infty}e^{-\mu r}\sin(qr)\,dr
=\operatorname{Im}\frac{e^{-(\mu-iq)R_c}}{\mu-iq}
=e^{-\mu R_c}\,\frac{q\cos qR_c+\mu\sin qR_c}{\mu^2+q^2}
\;\longrightarrow\;\frac{\cos qR_c}{q}.
\]

The middle step multiplies numerator and denominator by \(\mu+iq\). Hence

\[
V_b(q)=-\frac{4\pi Z}{\Omega q^2}\cos(qR_c).
\]

The first zero is where a quarter wavelength equals the core radius:

\[
q_0=\frac{\pi}{2R_c}=26.503\ \text{nm}^{-1}.
\]

Thus \(G_{111}/q_0=1.014\), while \(G_{200}/q_0=1.171\). The 111 vector lies 1.4% above the zero and the 200 vector 17% above it.

### Screening

The conduction electrons respond to the total potential. Treat them as a uniform gas in the mean-field, linear approximation. A potential \(Ve^{i\mathbf q\cdot\mathbf r}\) plus its complex conjugate mixes the plane wave \(\mathbf k\) with \(\mathbf k\pm\mathbf q\). To first order the coefficient of \(e^{i\mathbf q\cdot\mathbf r}\) in its density, per unit normalization volume, is

\[
\frac{V}{E_k-E_{k+q}}+\frac{V}{E_k-E_{k-q}} .
\]

After summation over the Fermi sphere the two terms are equal, by \(\mathbf k\to-\mathbf k\). With two spins, the induced density is \(n_1=-\chi V\), where

\[
\chi=4\,\mathrm{P}\!\!\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,\frac{1}{E_{k+q}-E_k},\qquad
E_{k+q}-E_k=\frac{q^2}{2}+qz ,
\]

and \(z\) is the component of \(\mathbf k\) along \(\mathbf q\). The principal value expresses the cancellation between pairs of occupied states on either side of the vanishing denominator. A slice of the sphere at \(z\) has area \(\pi(k_F^2-z^2)\), so

\[
\chi=\frac{1}{2\pi^2q}\,\mathrm{P}\!\!\int_{-k_F}^{k_F}\frac{k_F^2-z^2}{z+q/2}\,dz .
\]

Put \(b=q/2\) and divide:

\[
\frac{k_F^2-z^2}{z+b}=-(z-b)+\frac{k_F^2-b^2}{z+b}.
\]

The first part integrates to \(2bk_F=qk_F\), the second to \((k_F^2-b^2)\ln|(k_F+b)/(k_F-b)|\). With \(x=b/k_F=q/2k_F\),

\[
\chi=\frac{k_F}{\pi^2}F(x),\qquad
F(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| .
\]

The induced charge produces the potential energy \(4\pi n_1/q^2\). Therefore \(V=V_b-(4\pi\chi/q^2)V\), or

\[
V(q)=\frac{V_b(q)}{\varepsilon(q)},\qquad
\varepsilon(q)=1+\frac{4\pi\chi}{q^2}=1+\frac{4k_F}{\pi q^2}F(x).
\]

This is the static Lindhard dielectric function. It is finite and positive at \(q_0\), so it changes the size of the form factor without moving its zero.

### The ratio

Measure the phase from the zero by \(\delta=GR_c-\pi/2\). Since \(\cos(\pi/2+\delta)=-\sin\delta\),

\[
V(G)=\frac{4\pi Z}{\Omega G^2\varepsilon(G)}\sin\delta,\qquad
\frac{V_{111}}{V_{200}}=\frac43\,\frac{\varepsilon_{200}}{\varepsilon_{111}}\,\frac{\sin\delta_{111}}{\sin\delta_{200}} .
\]

Both form factors are positive here. The factor \(4/3\) favours 111; the ratio of sines produces the small result.

### Numbers

The phases are

\[
G_{111}R_c=1.5926,\quad \delta_{111}=0.0218;\qquad
G_{200}R_c=1.8390,\quad \delta_{200}=0.2682 .
\]

In ordinary units the Coulomb prefactor contains \(e^2/4\pi\varepsilon_0=1.44\) eV nm. With \(\Omega=0.016608\) nm\(^3\), it is

\[
\frac{4\pi(3)(1.44)}{0.016608\,(26.871)^2}=4.53\ \text{eV}
\]

for 111, and three quarters of this, 3.40 eV, for 200. Multiplication by the sines, 0.0218 and 0.2650, gives bare form factors of 0.099 and 0.900 eV.

For screening, the density is \(n=3/\Omega=12/a^3\), and filling the sphere gives \(k_F=(3\pi^2n)^{1/3}=17.488\) nm\(^{-1}\). Then \(x_{111}=0.768\) and \(x_{200}=0.887\), with \(\varepsilon_{111}=1.449\) and \(\varepsilon_{200}=1.292\). Finally,

\[
V_{111}=\frac{0.0987}{1.449}=0.068\ \text{eV},\qquad
V_{200}=\frac{0.8996}{1.292}=0.696\ \text{eV},
\]

\[
\frac{V_{111}}{V_{200}}=0.098 .
\]

Within the model, with linear screening, the 111 form factor is about one tenth of the 200 form factor. Numerical evaluation of the defining Fourier and response integrals gives the same ratio, 0.098.

## Comparison of estimate and solution

The estimated zero, \(\sqrt2/R_c\), is 10% below the exact zero, \(\pi/2R_c\). That modest error matters greatly for 111. In the estimate, the brackets at the two vectors are

\[
1-\frac{1.5926^2}{2}=-0.268,\qquad
1-\frac{1.8390^2}{2}=-0.691 ,
\]

so the bare ratio would be \((4/3)(0.268/0.691)=0.52\), instead of 0.110. The scaling argument identifies the competing effects but misses the strong suppression.

The estimate is the start of the cosine series. At 111 the successive terms are

\[
1-1.2682+0.2680-0.0227+0.0010\approx-0.022 .
\]

The remainder is about fifty times smaller than the leading terms, so several terms are needed to find it.

Two limits clarify the role of the core. As \(R_c\to0\), both cosines tend to 1 and the screened ratio becomes \((4/3)(1.292/1.449)=1.19\): a point ion has the larger form factor at 111. Near the zero, \(\sin\delta\approx\delta\), and

\[
V_{111}\approx\frac{4\pi Z}{\Omega G_{111}^2\varepsilon_{111}}
\left(G_{111}R_c-\frac{\pi}{2}\right).
\]

The form factor is then linear in a small difference between two numbers close to 1.57.

## How secure is the small value?

### Core radius

At fixed lattice constant and with linear screening, \(V_{111}\) vanishes when \(R_c=\pi/2G_{111}=1.105\) bohr. This is 1.4% below the given radius, and a smaller core makes \(V_{111}\) negative. Its sign and precise value are therefore delicate. The position of this zero belongs to linear screening: with the self-consistent Hartree screening discussed below, the 111 component is still about \(+0.14\) eV at 1.105 bohr and changes sign near 1.08 bohr.

With linear screening, the smallness of the ratio is less sensitive to the core radius. Its magnitude reaches one third at \(R_c=1.069\) and 1.174 bohr, and stays below one third between them. To see this, differentiate \(\sin\delta_{111}/\sin\delta_{200}\) with respect to \(R_c\). The derivative has the sign of

\[
G_{111}\tan\delta_{200}-G_{200}\tan\delta_{111},
\]

since \(\delta_{200}>0\) and both cosines of \(\delta\) are positive in this interval. For \(\delta_{111}\le0\) the expression is positive. For \(\delta_{111}>0\), subtracting the same \(\pi/2\) from both phases makes \(\delta_{200}/\delta_{111}>G_{200}/G_{111}\), and \(\tan\delta/\delta\) increases with \(\delta\), so it is again positive. The ratio rises steadily from \(-1/3\) to \(+1/3\).

### Exchange in the screening

The local-density exchange energy per volume is \(-\frac34(3/\pi)^{1/3}n^{4/3}\). Two derivatives with respect to \(n\) give

\[
f_x=-\frac13\left(\frac3\pi\right)^{1/3}n^{-2/3}=-\frac{\pi}{k_F^2},
\]

where \(n=k_F^3/3\pi^2\) was used. The induced density now changes the potential by \((4\pi/q^2+f_x)n_1\), so the denominator becomes \(1+(4\pi/q^2+f_x)\chi\). Because \(f_x<0\), screening weakens. The form factors rise to 0.083 and 0.847 eV, each by about 22%, while their ratio remains 0.098. Correlation is still omitted.

### Temperature

A conductor carrying current can run warm. Take 400 K and a rough linear expansion coefficient of \(2.3\times10^{-5}\) K\(^{-1}\), with \(R_c\) fixed. Heating from 300 K increases \(a\) by 0.23% and lowers the 111 phase by \(1.5926\times0.0023=0.0037\), about 17% of \(\delta_{111}\). With linear screening, the recalculated static form factors are 0.057 eV for 111, a 17% reduction, and 0.683 eV for 200, a reduction of about 2%. The large percentage comes from the small linear value: with self-consistent Hartree screening the 111 component falls by a similar 0.013 eV, which is only about 6% of it.

Vibration also smears the ions. For a Gaussian displacement, the mean phase factor is \(\exp(-G^2\langle u_x^2\rangle/2)\), where \(u_x\) is the displacement along \(\mathbf G\). Classical equipartition gives each mode a mean-square amplitude proportional to \(k_BT/M\omega^2\), with \(M\) the atomic mass. The Debye average of \(1/\omega^2\) is \(3/\omega_D^2\), so

\[
\langle u_x^2\rangle=\frac{3k_BT}{M\omega_D^2}
=\frac{3\hbar^2T}{Mk_B\Theta_D^2},\qquad \hbar\omega_D=k_B\Theta_D .
\]

With a rough \(\Theta_D=400\) K, the factors at 400 K are 0.95 for 111 and 0.94 for 200. Together with expansion they give \(0.0565\times0.9525=0.054\) eV and \(0.6834\times0.9372=0.640\) eV. The linearly screened ratio is then 0.084.

## What the form factors imply for bands

At the zone-boundary point L, the waves \(\mathbf k=\mathbf G_{111}/2\) and \(-\mathbf k\) have equal kinetic energy \(E_k\). If they alone are kept, the Hamiltonian is

\[
\begin{pmatrix}E_k&V_{111}\\V_{111}&E_k\end{pmatrix}.
\]

With the origin on an atom, the even and odd combinations have energies \(E_k+V_{111}\) and \(E_k-V_{111}\). The even-minus-odd splitting is \(2V_{111}=0.136\) eV. The same argument at X gives \(2V_{200}=1.392\) eV.

Other plane waves \(\mathbf s\) provide indirect coupling. To lowest order such a wave acquires the amplitude \(V(\mathbf s-\mathbf k')/(E_k-E_s)\) from either starting wave \(\mathbf k'=\pm\mathbf k\). Substitution back into the two-wave equations adds equal diagonal shifts and the off-diagonal term

\[
S=\sum_{\mathbf s\ne\pm\mathbf k}
\frac{V(\mathbf k-\mathbf s)\,V(\mathbf s+\mathbf k)}{E_k-E_s}.
\]

The splitting through second order is \(2(V+S)\). Summed over waves with \(|\mathbf s|^2\le80\), in units of \((2\pi/a)^2\), this gives \(S\approx-0.67\) eV at L and \(-0.70\) eV at X. At L this is, in magnitude, about ten times \(V_{111}\): the direct coupling is nearly cancelled by the core, but products of other form factors are not.

Diagonalization with the complete set of form factors gives splittings of about \(-0.7\) eV at L and \(0.4\) eV at X. A negative value means that the even state is lower. Enlarging the plane-wave cutoff on \(|\mathbf k+\mathbf G|^2\) from 80 to 150, in units of \((2\pi/a)^2\), changes either splitting by less than 0.05 eV. Second order alone would give about \(-1.2\) eV at L and almost zero at X, so it is not an adequate approximation for this potential either. The small 111 form factor does not imply a small splitting at L in the full model. These numbers still use linear screening, which is no better justified than first-order bands. If the Hartree screening of the same empty-core potential is made self-consistent, both splittings rise by about 0.2 eV, to roughly \(-0.5\) eV at L and \(0.6\) eV at X, and the screened components become about 0.2 eV for 111 and 0.8 eV for 200. With local-density exchange and correlation included in the self-consistent potential, the components are about 0.16 and 0.9 eV and the splittings about \(-0.6\) eV at L and \(0.6\) eV at X. The ratio of one tenth is thus a result of linear screening; self-consistency raises it to between about 0.18 and 0.27, depending on the treatment of exchange and correlation.

The components beyond 200 are responsible, chiefly the next few shells. If only the 111 and 200 components are retained, with their values unchanged, the splittings are 0.107 and 1.389 eV, close to the first-order picture. The remaining reduction at L can be traced. In units of \(2\pi/a\), six waves of the type \((-\tfrac32,\tfrac12,\tfrac12)\) connect to one starting wave through 200 and to the other through 111. They lie higher by \(2\times9.17=18.3\) eV, where 9.17 eV is the kinetic energy at \(2\pi/a\). Their contribution is

\[
S_{\rm two\ shells}=-\frac{6(0.0681)(0.6961)}{18.3}=-0.016\ \text{eV},
\]

and \(2(0.068-0.016)=0.10\) eV, near the diagonalized value. The complete potential also contains larger vectors. At 220, 311 and 222 the cosine is \(-0.857\), \(-0.996\) and \(-0.999\), and the form factors, 1.38, 1.20 and 1.11 eV, exceed \(V_{200}\). Keeping shells up to 222 already gives splittings of about \(-0.4\) eV at L and \(0.6\) eV at X, and shells up to 420 give about \(-0.6\) and \(0.5\) eV. The remaining tail, which falls slowly as \(\cos(qR_c)/q^2\) because the potential jumps at the core edge, adds about \(-0.1\) eV to each.

## Relation to real aluminium conductors

The lattice constant is typical of aluminium, but the sharp, local core is an idealization. Effective form factors fitted to aluminium's Fermi surface are, very roughly, 0.2 eV for 111 and 0.8 eV for 200. The ordering agrees with the model, but the fitted 111 value is some three times larger than the linearly screened one. The full diagonalization should not be read as a prediction for the metal: in the accepted band structure of aluminium the odd state is the lower one at both L and X, whereas the complete empty-core potential puts the even state lower at L. Possible reasons are that few-wave Fermi-surface fits absorb part of the band mixing and that the true ion potential depends on angular momentum; the present calculation does not test or separate these effects. In this model with linear screening, a core radius less than 5% larger would suffice to raise the ratio to one third.

Scattering in a conductor also blurs small gaps. For a rough room-temperature bulk resistivity \(\rho=2.7\) μΩ cm, the Drude relation \(\tau=m/(ne^2\rho)\) gives \(\tau=7.3\) fs and \(\hbar/\tau=0.090\) eV. This is two thirds of the first-order 111 splitting, but about 6% of the 200 one. In a narrow line, where surfaces and grain boundaries raise \(\rho\), the same estimate makes the broadening grow in proportion. The Drude time describes states at the Fermi energy, while the free-electron levels at L and X lie about 4.8 and 2.5 eV below it, so the comparison applies at neither point. The free-electron sphere, with \(k_F=1.127\) in units of \(2\pi/a\), encloses even the zone corners at 1.118 and meets the 111 Bragg planes just outside the hexagonal faces. There a third plane wave lies within about 3.3 eV of the pair and is nearly degenerate with it at some points, so the two-wave gap is only a rough guide. The same holds on the 200 planes, which the sphere meets outside the square faces; there a third wave lies within about 4.3 eV of the pair. A direct reading of a 0.136 eV gap from transport would be unjustified, even if the first-order band picture held.

## Table of computed values

```
Ion charge Z: 3
Core radius: 1.12 bohr = 0.05927 nm
Lattice constant (rough): 0.405 nm
Volume per atom: 0.016608 nm^3
Fermi wavevector: 17.488 nm^-1
G111: 26.871 nm^-1
G200: 31.028 nm^-1
First zero q0: 26.503 nm^-1
G111/q0: 1.0139
G200/q0: 1.1707
G111*Rc: 1.5926 rad
G200*Rc: 1.8390 rad
delta111: 0.0218 rad
delta200: 0.2682 rad
cos(G111*Rc): -0.0218
cos(G200*Rc): -0.2650
Bare V111: 0.0987 eV
Bare V200: 0.8996 eV
Bare ratio V111/V200: 0.1097
Dielectric function at G111: 1.4493
Dielectric function at G200: 1.2924
Screened V111: 0.0681 eV
Screened V200: 0.6961 eV
Screened ratio V111/V200: 0.0978
Ratio from defining integrals: 0.0978
Core radius for V111=0: 1.1047 bohr
Lower Rc for |ratio|=1/3: 1.0686 bohr
Upper Rc for |ratio|=1/3: 1.1735 bohr
V111 with exchange screening: 0.0833 eV
V200 with exchange screening: 0.8469 eV
Ratio with exchange: 0.0984
Expansion coefficient (rough): 2.3e-05 K^-1
Temperatures compared: 300 and 400 K
V111 after expansion: 0.0565 eV
V200 after expansion: 0.6834 eV
Debye temperature (rough): 400 K
Vibration factor 111 at 400 K: 0.9525
Vibration factor 200 at 400 K: 0.9372
Resistivity (rough): 2.7 uOhm cm
Drude lifetime: 7.28 fs
Lifetime broadening hbar/tau: 0.090 eV
First-order splitting at L, 2*V111: 0.136 eV
First-order splitting at X, 2*V200: 1.392 eV
Second-order coupling S at L: -0.674 eV
Second-order coupling S at X: -0.700 eV
Splitting at L, only 111 and 200: 0.107 eV
Splitting at X, only 111 and 200: 1.389 eV
Splitting at L, complete tail: -0.70 eV
Splitting at X, complete tail: 0.37 eV
```
